# Mori equation for a phonon mode

**Conventions.** The crystal is classical and in canonical equilibrium at temperature $T$. $Q$ is a real, mass-weighted mode coordinate with $\langle Q\rangle=0$ and velocity $V=\dot Q$. The kinetic energy of the mode is $V^2/2$, and the potential $U$ is smooth and confining. A complex travelling-wave coordinate is first split into real standing-wave coordinates. Further,

$$C(t)=\langle Q(t)Q(0)\rangle,\qquad \hat C(z)=\int_0^\infty e^{-zt}C(t)\,dt,\qquad S(\omega)=\int_{-\infty}^{\infty}e^{i\omega t}C(t)\,dt=2\,\mathrm{Re}\,\hat C(i\omega),$$

where $z=i\omega$ is reached from $\mathrm{Re}\,z>0$. Frequencies $\omega$ are angular, and widths are half-widths at half-maximum.

## Problem 1: static averages

Find $\langle V^2\rangle$, $\langle QV\rangle$, $\langle\ddot QV\rangle$, $\langle\ddot QQ\rangle$ and $\langle\ddot Q^2\rangle$.

**Solution.** $V$ is Gaussian and independent of all positions, while $\ddot Q=-\partial U/\partial Q$ depends on positions alone. Hence

$$\langle V^2\rangle=k_BT,\qquad \langle QV\rangle=\langle\ddot QV\rangle=0.$$

Stationarity gives $0=\frac{d}{dt}\langle QV\rangle=\langle V^2\rangle+\langle Q\ddot Q\rangle$, so $\langle\ddot QQ\rangle=-k_BT$. Partial integration over $Q$ with weight $e^{-U/k_BT}$ gives

$$\langle\ddot Q^2\rangle=\Big\langle\Big(\frac{\partial U}{\partial Q}\Big)^2\Big\rangle=k_BT\,\Big\langle\frac{\partial^2U}{\partial Q^2}\Big\rangle .$$

## Problem 2: the memory equation

Project the motion on $Q$ and $V$, and derive a closed equation for $C(t)$.

**Solution.** Let $\mathcal L$ generate the motion, $\dot X=\mathcal LX$. Stationarity makes it antisymmetric: $\langle(\mathcal LX)Y\rangle=-\langle X\mathcal LY\rangle$. Define

$$PX=\frac{\langle XQ\rangle}{\langle Q^2\rangle}Q+\frac{\langle XV\rangle}{\langle V^2\rangle}V,\qquad P'=1-P.$$

Problem 1 gives $P\ddot Q=-W_0^2Q$, hence

$$\ddot Q=-W_0^2Q+R,\qquad W_0^2=\frac{k_BT}{\langle Q^2\rangle},\qquad R=P'\ddot Q.$$

Differentiating $e^{-t\mathcal L}e^{tP'\mathcal L}$, integrating from 0 to $t$ and multiplying by $e^{t\mathcal L}$ yields

$$e^{t\mathcal L}=e^{tP'\mathcal L}+\int_0^t e^{(t-s)\mathcal L}P\mathcal L\,e^{sP'\mathcal L}\,ds .$$

Apply this to $R$. The random force $R_s=e^{sP'\mathcal L}R$ stays orthogonal to $Q$ and $V$. Therefore

- $\langle(\mathcal LR_s)Q\rangle=-\langle R_sV\rangle=0$,
- $\langle(\mathcal LR_s)V\rangle=-\langle R_s\ddot Q\rangle=-\langle R_sR\rangle$.

So $P\mathcal LR_s=-M(s)V$ with $M(s)=\langle R_sR\rangle/\langle V^2\rangle$, and

$$\ddot Q(t)=-W_0^2Q(t)-\int_0^tM(t-s)\,\dot Q(s)\,ds+R_t .$$

Multiply by $Q(0)$ and average. Since $\langle R_tQ\rangle=0$,

$$\boxed{\ddot C(t)+W_0^2C(t)+\int_0^tM(t-s)\,\dot C(s)\,ds=0}$$

With $\dot C(0)=0$ the Laplace transform is

$$\frac{\hat C(z)}{C(0)}=\frac{z+\hat M(z)}{z^2+W_0^2+z\hat M(z)} .$$

## Problem 3: initial value of the memory

Find $M(0)$. Then work out $M(t)$ for $U=\frac12AQ^2+BQx+\frac12Dx^2$, where $x$ is a second mass-weighted coordinate, $A,D>0$ and $AD>B^2$.

**Solution.** From $R=\ddot Q+W_0^2Q$,

$$\langle R^2\rangle=\langle\ddot Q^2\rangle-2W_0^2\langle V^2\rangle+W_0^4\langle Q^2\rangle=\langle\ddot Q^2\rangle-W_0^2\langle V^2\rangle,$$

$$\boxed{M(0)=\frac{\langle\ddot Q^2\rangle}{\langle\dot Q^2\rangle}-W_0^2=\Big\langle\frac{\partial^2U}{\partial Q^2}\Big\rangle-W_0^2}$$

In the example $\langle Q^2\rangle=k_BT\,D/(AD-B^2)$, so $W_0^2=A-B^2/D$ and $M(0)=B^2/D$. The random force is $R=-By$ with $y=x+BQ/D$. Projected motion obeys $P'\mathcal Ly=\dot x$ and $P'\mathcal L\dot x=-Dy$, hence

$$M(t)=\frac{B^2}{D}\cos(\sqrt D\,t).$$

Inserting $\hat M=(B^2/D)\,z/(z^2+D)$ gives

$$\frac{\hat C(z)}{C(0)}=\frac{z\,(z^2+D+B^2/D)}{(z^2+A)(z^2+D)-B^2},$$

which is also the direct solution of the two coupled equations of motion.

## Problem 4: the classical bubble

Let $Q$ have harmonic frequency $\omega_0$ and couple through $Q\sum_jg_ja_jb_j$ to distinct pairs of other harmonic modes, $a_j\neq b_j$. Higher terms, of order $g^2$, keep $U$ confining. Find the width to order $g^2$ for a dense, smooth spectrum of pairs.

**Solution.** To first order $R=-\sum_jg_ja_jb_j$, and it evolves harmonically. The modes are independent, so the force correlation factorises. With $\langle a(t)a\rangle=k_BT\cos(\omega_at)/\omega_a^2$,

$$M(t)=k_BT\sum_j\frac{g_j^2}{\omega_a^2\omega_b^2}\cos(\omega_at)\cos(\omega_bt),$$

where $\omega_a,\omega_b$ belong to pair $j$.

Put $z=i\omega_0+\delta$ into $z^2+W_0^2+z\hat M(z)=0$. The shift $W_0^2-\omega_0^2$ changes only the imaginary part of $\delta$, so the amplitude decays at the rate

$$\Gamma=-\mathrm{Re}\,\delta=\tfrac12\,\mathrm{Re}\,\hat M(i\omega_0).$$

A factor $e^{-\eta t}$ turns the time integral of the three cosines into

$$\frac14\sum_{\pm,\pm}\frac{\eta}{\eta^2+(\omega_0\pm\omega_a\pm\omega_b)^2}.$$

As $\eta\to0^+$ each term tends to $\pi\delta(\cdot)/4$. The all-plus term drops out because the frequencies are positive:

$$\boxed{\Gamma=\frac{\pi k_BT}{8}\sum_j\frac{g_j^2}{\omega_a^2\omega_b^2}\big[\delta(\omega_0-\omega_a-\omega_b)+\delta(\omega_0-\omega_a+\omega_b)+\delta(\omega_0+\omega_a-\omega_b)\big]}$$

**Quantum check.** Fermi's golden rule gives the population relaxation rate $2\Gamma$. For the sum channel, with Bose occupations $n_a,n_b$,

$$\Gamma=\frac{\pi\hbar}{8}\sum_j\frac{g_j^2}{\omega_0\omega_a\omega_b}(1+n_a+n_b)\,\delta(\omega_0-\omega_a-\omega_b).$$

For $\hbar\omega_{a,b}\ll k_BT$, $1+n_a+n_b\to k_BT\,\omega_0/(\hbar\omega_a\omega_b)$, which restores the classical term. In the difference channel $\omega_0=\omega_a-\omega_b$ the factor is $n_b-n_a$, with the same limit.

## Problem 5: slow memory

Take the model memory $M(t)=\Delta^2e^{-t/\tau}$ and set $W_\infty^2=W_0^2+\Delta^2$. When does $S(\omega)$ have a central peak, and what is its weight for slow decay?

**Solution.** Here $\hat M=\Delta^2/(z+\gamma)$ with $\gamma=1/\tau$. Taking the real part at $z=i\omega$,

$$\frac{S(\omega)}{C(0)}=\frac{2\gamma\Delta^2W_0^2}{\gamma^2(W_0^2-\omega^2)^2+\omega^2(W_\infty^2-\omega^2)^2}.$$

The derivative of the denominator with respect to $\omega^2$ at $\omega=0$ is $W_\infty^4-2\gamma^2W_0^2$. Thus $\omega=0$ is a local maximum if

$$\boxed{\tau>\sqrt2\,W_0/W_\infty^2}$$

and a local minimum if $\tau$ is smaller than this bound. For $\gamma\to0$ at fixed $W_0,\Delta$, expanding the denominator about its small values gives three Lorentzians:

| Position | Half-width | Share of $C(0)$ |
|---|---|---|
| $0$ | $\gamma W_0^2/W_\infty^2$ | $\Delta^2/W_\infty^2$ |
| $+W_\infty$ | $\gamma\Delta^2/(2W_\infty^2)$ | $W_0^2/(2W_\infty^2)$ |
| $-W_\infty$ | $\gamma\Delta^2/(2W_\infty^2)$ | $W_0^2/(2W_\infty^2)$ |

The shares add up to 1.

## Problem 6: a soft mode in bcc titanium

A model contact layer of bcc titanium is held at 1300 K. One mode has the coordinate $q=Q/\sqrt m$, with $m=$ 47.867 amu, and feels the force $f=m\ddot q$. Assumed model values are $q_{\rm rms}=$ 0.5 Å, $f_{\rm rms}=$ 0.37 eV/Å and an exponential memory with $\tau=$ 2 ps. Find the frequencies and the central peak.

**Solution.** In terms of $q$ and $f$, Problems 2 and 3 give

$$W_0=\frac{1}{q_{\rm rms}}\sqrt{\frac{k_BT}{m}},\qquad W_\infty=\frac{f_{\rm rms}}{\sqrt{mk_BT}},\qquad \Delta^2=M(0)=W_\infty^2-W_0^2 .$$

- $W_0/2\pi=$ 1.51 THz and $W_\infty/2\pi=$ 2.50 THz.
- $M(0)=$ 156 ps$^{-2}$.
- The bound for a central peak is $\tau>$ 54.6 fs, which the assumed $\tau$ meets.

The slow-memory share of the central peak is free of the mass:

$$\frac{\Delta^2}{W_\infty^2}=1-\Big(\frac{k_BT}{f_{\rm rms}q_{\rm rms}}\Big)^2=\ 0.633.$$

Its half-width is 29.2 GHz as an ordinary frequency. Each side peak has half-width 25.2 GHz. The full formula for $S$ gives:

| $\omega/W_\infty$ | $W_\infty S(\omega)/C(0)$ |
|---|---|
| 0 | 108 |
| 1/2 | 0.105 |
| 1 | 36.3 |

The spectrum of this model mode is low between two high values: a phonon peak near $W_\infty$ and a central peak at $\omega=0$, produced by the same memory function.